\section*{Intrinsic Fault Energy of 3C SiC from Polytype Energies}

\section*{Problem}

Silicon carbide is built from Si--C bilayers, each of which sits in one of three lateral positions $A$, $B$, $C$. Neighbouring bilayers never share a position. Let $s_i=+1$ if the step from bilayer $i$ to bilayer $i+1$ is $A\to B$, $B\to C$ or $C\to A$, and $s_i=-1$ if it is one of the reverse steps. For a stack of $N$ bilayers closed into a ring, the energy per $1\times1$ lateral cell of area $A_{\rm c}$ is taken to be
\begin{equation}
H=NE_0-\sum_{i}\left(J_1s_is_{i+1}+J_2s_is_{i+2}+J_3s_is_{i+3}\right).
\label{eq:H}
\end{equation}
The model rests on these assumptions:
\begin{itemize}
\item Steps interact in pairs, up to third neighbours along the stacking axis.
\item $E_0$ and the $J_n$ are the same in every stacking, with atomic relaxation absorbed in them.
\item All stackings share one in-plane lattice.
\end{itemize}
Terms odd in the $s_i$ are absent because a rotation by $60^\circ$ about the stacking axis reverses every step and leaves the energy unchanged.

The repeating sequences are $ABC$ for 3C, $AB$ for 2H, $ABCB$ for 4H and $ABCACB$ for 6H. Their energies per bilayer, that is, per Si--C pair, are written $E(\mathrm{3C})$ and so on. An intrinsic fault is made by removing one bilayer from 3C. Its energy $\gamma_{\rm I}$ per unit area is the excess over the same number of bilayers of perfect 3C.

\begin{enumerate}
\item Find the four polytype energies in terms of $E_0$ and the $J_n$.
\item Find $\gamma_{\rm I}$ in terms of the $J_n$.
\item Show that the energies of 2H, 4H and 3C determine $\gamma_{\rm I}$, and find the relation. What would the 6H energy add?
\item Evaluate $\gamma_{\rm I}$ when 2H lies 3.00 meV per bilayer above 3C and 4H lies 2.00 meV below it, with a cubic lattice constant $a=0.436$ nm. How far can the number be trusted for real SiC?
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item Translate each letter sequence into signs. The energy needs just the averages of $s_is_{i+n}$ over one period.
\item Write out the letters on both sides of the removed bilayer and count the signs that differ from those of 3C. Then count the bonds that end on them.
\item Three energies cannot fix four unknowns. Ask which combinations of the $J_n$ they do fix, and whether the fault needs more than these.
\item Compare the fault energy with the separate terms that make it up.
\end{enumerate}

\section*{Solution}

\subsection*{1. Polytype energies}

The step patterns are $+$ for 3C, $+-$ for 2H, $++--$ for 4H and $+++---$ for 6H. Let $c_n$ be the average of $s_is_{i+n}$ over a period, so that $E=E_0-J_1c_1-J_2c_2-J_3c_3$.

In 3C every product is $+1$. In 2H the product is $(-1)^n$. In 4H the nearest-neighbour products are $+,-,+,-$, so $c_1=0$. Second neighbours are always opposite, so $c_2=-1$. Since the period is four, a third neighbour on one side is equivalent to a first neighbour on the other, so $c_3=c_1=0$.

In 6H the nearest-neighbour products are $+,+,-,+,+,-$, which gives $c_1=2/6=1/3$. The second-neighbour products are $+,-,-,+,-,-$, which gives $c_2=-2/6=-1/3$. Third neighbours are always opposite, so $c_3=-1$. Hence
\begin{align}
E(\mathrm{3C})&=E_0-J_1-J_2-J_3, \label{eq:3C}\\
E(\mathrm{2H})&=E_0+J_1-J_2+J_3, \label{eq:2H}\\
E(\mathrm{4H})&=E_0+J_2, \label{eq:4H}\\
E(\mathrm{6H})&=E_0-\tfrac13J_1+\tfrac13J_2+J_3. \label{eq:6H}
\end{align}

\subsection*{2. Fault energy}

Removing an $A$ bilayer turns $\dots ABCABC\dots$ into $\dots ABCBC\dots$. The two steps $C\to A\to B$ are replaced by the single step $C\to B$, which is negative. All other steps stay positive, so the fault is one reversed step in a row of positive ones.

Compare this row with perfect 3C of the same number of bilayers. The terms $NE_0$ cancel. At each distance $n$ the reversed step has two partners, one on each side. Each of these bonds changes from $-J_n$ to $+J_n$, a cost of $2J_n$, so the two together cost $4J_n$:
\begin{equation}
\gamma_{\rm I}A_{\rm c}=4(J_1+J_2+J_3).
\label{eq:gJ}
\end{equation}

\subsection*{3. Elimination of the couplings}

Subtract Eq.~(\ref{eq:3C}) from Eqs.~(\ref{eq:2H}) and (\ref{eq:4H}):
\begin{align}
E(\mathrm{2H})-E(\mathrm{3C})&=2(J_1+J_3), \label{eq:d2}\\
E(\mathrm{4H})-E(\mathrm{3C})&=(J_1+J_3)+2J_2. \label{eq:d4}
\end{align}
$J_1$ and $J_3$ enter both differences through their sum, and the same is true of Eq.~(\ref{eq:gJ}). Seek weights $\alpha$ and $\beta$ for the two differences such that
\begin{equation}
\alpha\,2(J_1+J_3)+\beta\left[(J_1+J_3)+2J_2\right]=4(J_1+J_3)+4J_2 .
\end{equation}
The coefficient of $J_2$ requires $2\beta=4$, so $\beta=2$. The coefficient of $J_1+J_3$ requires $2\alpha+\beta=4$, so $\alpha=1$. Therefore
\begin{equation}
\boxed{\gamma_{\rm I}A_{\rm c}=E(\mathrm{2H})+2E(\mathrm{4H})-3E(\mathrm{3C})}
\label{eq:main}
\end{equation}
The weights add up to zero, so the common energy $E_0$ drops out, as it must for an excess energy.

To see what 6H would add, subtract Eq.~(\ref{eq:3C}) from Eq.~(\ref{eq:6H}) and separate off the combination in Eq.~(\ref{eq:d4}):
\begin{align}
E(\mathrm{6H})-E(\mathrm{3C})
&=\tfrac23J_1+\tfrac43J_2+2J_3\nonumber\\
&=\tfrac23\left[J_1+J_3+2J_2\right]+\tfrac43J_3\nonumber\\
&=\tfrac23\left[E(\mathrm{4H})-E(\mathrm{3C})\right]+\tfrac43J_3 .
\label{eq:d6}
\end{align}
The new information in 6H is the separate value of $J_3$. The intrinsic fault does not depend on it once $J_1+J_3$ is fixed.

A simple limit shows what the relation contains. If $J_2=J_3=0$, then $E(\mathrm{4H})-E(\mathrm{3C})=J_1$ is half of $E(\mathrm{2H})-E(\mathrm{3C})=2J_1$, and Eq.~(\ref{eq:main}) becomes $\gamma_{\rm I}A_{\rm c}=2[E(\mathrm{2H})-E(\mathrm{3C})]$. The fault then costs as much as two bilayers of 2H. This matches its structure: two bilayers, those at the ends of the reversed step, have neighbours in equal positions on both sides, as every bilayer of 2H does. The 4H energy corrects this estimate for the second-neighbour coupling.

\subsection*{4. Numbers}

With the given energies,
\begin{equation}
\gamma_{\rm I}A_{\rm c}=3.00+2(-2.00)=-1.00\ \text{meV per cell}.
\end{equation}
The lateral lattice constant of a (111) bilayer is $a/\sqrt2$, so
\begin{equation}
A_{\rm c}=\frac{\sqrt3}{2}\,\frac{a^2}{2}=\frac{\sqrt3}{4}a^2=0.0823\ \text{nm}^2,
\end{equation}
and $\gamma_{\rm I}=-1.95$ mJ/m$^2$.

Equations~(\ref{eq:d2}) and (\ref{eq:d4}) give $J_1+J_3=1.50$ meV and $J_2=(-2.00-1.50)/2=-1.75$ meV. The fault energy is thus $4(1.50-1.75)$ meV, a small difference between 6 and 7 meV.

The negative sign means that, in this model, one fault lowers the energy of 3C. A 4H energy below that of 3C is not enough for this. By Eq.~(\ref{eq:main}), 2H must also lie above 3C by less than twice the amount by which 4H lies below it. The sign says nothing about how fast faults form, since the model contains no barrier for sliding one part of the crystal over the other.

The independence from 6H can be seen by splitting $J_1+J_3$ in two ways. With $J_3=-0.50$ meV and $J_1=2.00$ meV, 6H lies 2.00 meV below 3C. With $J_3=0$ and $J_1=1.50$ meV, it lies 1.33 meV below. Summing the bonds of the faulted stack gives $-1.00$ meV per cell in both cases.

\paragraph{The model beside real SiC.}
The two energy differences used as inputs are round numbers in the rough regime of SiC, whose polytypes differ by energies of the order of meV per Si--C pair. They are not computed or measured values. The effects left out have the following sizes, each resting on a rough assumed magnitude:
\begin{itemize}
\item \emph{Further couplings.} A fourth-neighbour coupling and a four-step coupling of 0.1 meV each shift the result by up to 1.20 meV per cell (Variation 2). The four-step coupling $K$ spans the same four steps as $J_3$ and need not be smaller than it. An energy $v$ for two bilayers four spacings apart that share a position expands into $J_3=v/8$ and $K=-3v/8$, besides terms in $E_0$, $J_1$ and $J_2$. If $J_3=-0.50$ meV arose entirely in this way, the shift $8K$ would be 12 meV.
\item \emph{Input errors.} Errors of 0.1 meV in each of the three energies shift it by up to $(1+2+3)\times0.1=0.60$ meV.
\item \emph{Lateral mismatch.} Suppose 2H and 4H each differ in plane from 3C by $\varepsilon=0.1\,\%$. Straining them to fit costs $Y\varepsilon^2/(1-\nu)$ per volume, because each of two in-plane directions contributes half of stress times strain, with stress $Y\varepsilon/(1-\nu)$. For $Y=450$ GPa and $\nu=0.2$, and with total weight $1+2=3$, the fault energy rises by 0.22 meV.
\item \emph{Depolarizing field.} Bulk energies are taken at zero field. An isolated polar fault without compensating charge carries a field energy $P^2/(2\epsilon_r\epsilon_0)$ per volume. For $P=1$ $\mu$C/cm$^2$, $\epsilon_r=10$ and a thickness of two bilayers, this adds 0.15 meV. The energy grows as $P^2$, so a polarization four times as large would add 2.3 meV. The faulted layer is locally 2H, and published calculations for 2H-SiC give a polarization near this larger value, so 0.15 meV is a low estimate for an uncompensated fault.
\item \emph{Vibrations.} Treat the six modes per Si--C pair as oscillators of energy $\hbar\omega=75$ meV, with free energy $F=6[\hbar\omega/2+k_{\rm B}T\ln(1-e^{-\hbar\omega/k_{\rm B}T})]$. A small relative frequency shift $\delta$ changes $F$ by $6\hbar\omega(\bar n+\tfrac12)\delta$, where $\bar n=1/(e^{\hbar\omega/k_{\rm B}T}-1)$. With $\delta=0.1\,\%$ of equal sign in 2H and 4H relative to 3C, and total weight 3, the shift is 0.75 meV at 300 K and 2.54 meV at 1600 K.
\end{itemize}
Several of these are comparable to the fault energy of 1.00 meV in magnitude. The further couplings exceed it by a factor 1.2, and the vibrations at 1600 K by a factor 2.5. If real SiC had these energy differences, and neglected effects of the sizes assumed here, its fault energy would lie between about $-3.2$ and $+1.9$ meV per cell at 300 K and between about $-5.0$ and $+3.7$ meV at 1600 K (the strain and field terms only raise it, the others may have either sign), and its sign would remain open. With the sizes assumed here, the largest shifts come from the neglect of further couplings and, above about 700 K, from the use of static energies. At 300 K, 0.68 of the 0.75 meV vibrational shift is zero-point motion. With a polarization four times as large, the depolarizing field would matter more than the further couplings. The use of static energies can be mended within the same scheme: if $E_0$ and the $J_n$ are free-energy parameters at a given temperature, Eq.~(\ref{eq:main}) holds between the free energies at that temperature.

\section*{Variation 1: the extrinsic fault}

\emph{Insert one extra bilayer into 3C. Do the same three energies still suffice?}

Inserting $C$ between $A$ and $B$ replaces the step $A\to B$ by $A\to C\to B$, which is two adjacent negative steps. The nearest-neighbour bond between them is unchanged, since both its ends are reversed. The two outer nearest-neighbour bonds cost $2J_1$ each. At distances 2 and 3 each reversed step has two unreversed partners, so four bonds change at each distance. Hence
\begin{align}
\gamma_{\rm E}A_{\rm c}&=4J_1+8J_2+8J_3\nonumber\\
&=4\left[J_1+J_3+2J_2\right]+4J_3\nonumber\\
&=4\left[E(\mathrm{4H})-E(\mathrm{3C})\right]+4J_3 .
\end{align}
Now $J_3$ is needed by itself, and the three energies do not fix it. Three times Eq.~(\ref{eq:d6}) gives $4J_3=3[E(\mathrm{6H})-E(\mathrm{3C})]-2[E(\mathrm{4H})-E(\mathrm{3C})]$, so that
\begin{equation}
\gamma_{\rm E}A_{\rm c}=2E(\mathrm{4H})+3E(\mathrm{6H})-5E(\mathrm{3C}).
\end{equation}
The two parameter sets of part 4, which agree on the intrinsic fault, give $2(-2.00)+3(-2.00)=-10.0$ meV and $2(-2.00)+3(-1.333)=-8.0$ meV per cell.

\section*{Variation 2: couplings beyond the model}

\emph{Add pair couplings $J_n$ of any finite range and a term $-K\sum_i s_is_{i+1}s_{i+2}s_{i+3}$. By how much does Eq.~(\ref{eq:main}) fail?}

The pair averages are $c_n=1$ in 3C, $(-1)^n$ in 2H and $\cos(\pi n/2)$ in 4H. The last expression reproduces the values $0,-1,0,1$ for $n=1,2,3,4$ and repeats with period four, as the stacking does. The right-hand side of Eq.~(\ref{eq:main}) becomes
\begin{equation}
\sum_nJ_n\left[3-(-1)^n-2\cos\frac{\pi n}{2}\right]
=\sum_nJ_n\left[4-S_n\right],\qquad
S_n=1+(-1)^n+2\cos\frac{\pi n}{2}.
\end{equation}
For odd $n$, $S_n=1-1+0=0$. For $n=2,6,\dots$, $S_n=1+1-2=0$. For $n=4,8,\dots$, $S_n=1+1+2=4$. The bond count of part 2 holds at every distance, so the true pair contribution is $4\sum_nJ_n$. The relation thus misses $4(J_4+J_8+\dots)$ and captures all the remaining pair couplings.

For the four-step term, any four consecutive steps contain no negative step in 3C and two in 2H and 4H. The product is $+1$ in all three polytypes, each energy shifts by $-K$, and the shifts cancel in Eq.~(\ref{eq:main}). The faulted stack has four groups of four steps that contain the reversed one. Each changes from $-K$ to $+K$, which costs $8K$ in total. With $J_4$ as the longest pair coupling,
\begin{equation}
\gamma_{\rm I}A_{\rm c}=E(\mathrm{2H})+2E(\mathrm{4H})-3E(\mathrm{3C})+4J_4+8K .
\end{equation}
For $J_4$ and $K$ of 0.1 meV each and of equal sign, the correction has magnitude $0.4+0.8=1.2$ meV. Both couplings shift the three polytype energies equally, so these energies cannot reveal the error, however accurately they are known. A direct calculation of the faulted stack can. The numerical output below lists the values used here.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Inputs (round, rough SiC regime)
E(2H)-E(3C) = 3.00 meV per bilayer
E(4H)-E(3C) = -2.00 meV per bilayer
cubic lattice constant = 0.436 nm
cell area = 0.08231 nm^2
Solved weights of 3C, 2H, 4H = [-3  1  2]
J1+J3 = 1.500 meV;  J2 = -1.750 meV
intrinsic fault from formula = -1.000 meV per cell
intrinsic fault, converted = -1.95 mJ/m^2
Two models with the same 2H, 4H and 3C energies
J3 = -0.50 meV, J1 = 2.00 meV:
  E(6H)-E(3C) = -2.000 meV per bilayer
  intrinsic fault, bond sum = -1.000 meV per cell
  extrinsic fault, bond sum = -10.000 meV per cell
J3 = 0.00 meV, J1 = 1.50 meV:
  E(6H)-E(3C) = -1.333 meV per bilayer
  intrinsic fault, bond sum = -1.000 meV per cell
  extrinsic fault, bond sum = -8.000 meV per cell
Neglected effects on the intrinsic fault (rough sizes)
J4 and K of 0.1 meV each: up to 1.20 meV per cell
errors of 0.1 meV in each energy: up to 0.60 meV per cell
Young modulus 450 GPa, Poisson ratio 0.2
lateral mismatch 0.1 %: 0.22 meV per cell
polarization 1.0 uC/cm2, relative permittivity 10
depolarizing field, two bilayers: 0.15 meV per cell
mean phonon energy 75 meV, shift 0.1 % per polytype
vibrations at 300 K: up to 0.75 meV per cell
vibrations at 1600 K: up to 2.54 meV per cell
J4 and K shift / fault energy = 1.20
\end{verbatim}
